# Vacuum bands in a monolayer supercell and the GW band count: a numerical check

```python
"""
Result under test: in a monolayer supercell of in-plane area A and height L,
the zone-averaged number of bands below energy E (measured from vacuum) is
    N(E, L) = A L k^3 / (6 pi^2) + N_slab(E),    k = sqrt(2 m E) / hbar,
with N_slab independent of L. At fixed E the band count of a GW sum must
therefore grow by A k^3 / (6 pi^2) per unit of cell height.
Units: nm and eV. One band = one spatial orbital per k-point (no spin factor).
The slab is a model well, smooth in z, with a hexagonal lateral corrugation.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, eigvalsh
from scipy.optimize import brentq
from scipy.special import erf

pi = np.pi
KIN = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/2m in eV nm^2
LATTICE = 0.316          # nm, rough MoS2 value
THICK = 0.60             # nm, slab thickness
EDGE = 0.05              # nm, Gaussian smoothing of the slab edges
DEPTH = 15.0             # eV, mean inner potential
CORR = 2.0               # eV, each of six lateral Fourier components
E_TOP = 100.0            # eV above vacuum
ELECTRONS = 26           # valence electrons with Mo semicore
AREA = np.sqrt(3) / 2 * LATTICE**2
B = 4 * pi / (np.sqrt(3) * LATTICE)                # shortest reciprocal vector


def wavenumber(energy):
    return np.sqrt(energy / KIN)


def growth(energy):
    """Derived law: bands per nm of cell height."""
    return AREA * wavenumber(energy)**3 / (6 * pi**2)


def slab_fourier(g):
    return THICK * np.sinc(g * THICK / (2 * pi)) * np.exp(-(g * EDGE)**2 / 2)


def phase_space_count(energy, height, depth=DEPTH, corr=CORR):
    """Semiclassical count: cell integral of ((E-V)/KIN)^(3/2) / (6 pi^2)."""
    nz, nu = 400, 18
    z = ((np.arange(nz) + 0.5) / nz - 0.5) * height
    profile = 0.5 * (erf((z + THICK / 2) / (np.sqrt(2) * EDGE))
                     - erf((z - THICK / 2) / (np.sqrt(2) * EDGE)))
    u = 2 * pi * np.arange(nu) / nu
    u, v = np.meshgrid(u, u)
    lateral = depth + 2 * corr * (np.cos(u) + np.cos(v) + np.cos(u - v))
    local = energy + profile[:, None] * lateral.ravel()[None, :]
    mean = np.mean((np.maximum(local, 0) / KIN)**1.5)
    return AREA * height * mean / (6 * pi**2)


# ---------- empty cell: direct counting of plane waves ----------
def free_count(x, y, height, energy):
    """Number of plane waves below energy at reduced in-plane k = (x, y)."""
    m1, m2 = np.meshgrid(np.arange(-6, 7), np.arange(-6, 7))
    p, q = m1 + x, m2 + y
    left = energy / KIN - B**2 * (p * p + p * q + q * q)
    left = left[left >= 0]
    return int(np.sum(2 * np.floor(height * np.sqrt(left) / (2 * pi)) + 1))


L_FREE = 2.5
mesh = (np.arange(24) + 0.5) / 24
free_counts = np.array([free_count(x, y, L_FREE, E_TOP)
                        for x in mesh for y in mesh])
free_gamma = free_count(0.0, 0.0, L_FREE, E_TOP)
free_law = growth(E_TOP) * L_FREE
# 1 percent allows for the staircase noise of a finite k-mesh
assert abs(free_counts.mean() / free_law - 1) < 0.01

# ---------- remainder of the subband sum, bound A k / (6 L) ----------
k_top = wavenumber(E_TOP)
ratios = []
for height in np.linspace(2, 4, 2000):
    n = np.arange(-60, 61)
    discs = np.maximum(k_top**2 - (2 * pi * n / height)**2, 0)
    remainder = AREA / (4 * pi) * discs.sum() - growth(E_TOP) * height
    ratios.append(abs(remainder) / (AREA * k_top / (6 * height)))
assert max(ratios) <= 1 + 1e-6 and max(ratios) > 0.8


# ---------- laterally uniform slab, diagonalized along z ----------
def z_states(height, k_max=160.0):
    n_max = int(k_max * height / (2 * pi))
    g = 2 * pi * np.arange(-n_max, n_max + 1) / height
    ham = -DEPTH * slab_fourier(g[:, None] - g[None, :]) / height
    ham = ham + np.diag(KIN * g**2)
    levels, vectors = eigh(ham)
    return g, levels, vectors


def disc_count(levels, energy):
    """Exact zone average for parabolic in-plane bands."""
    return AREA / (4 * pi * KIN) * np.maximum(energy - levels, 0).sum()


heights = np.linspace(2, 6, 33)
uniform = np.array([disc_count(z_states(h)[1], E_TOP) for h in heights])
uniform_slope = np.polyfit(heights, uniform, 1)[0]
uniform_offset = np.mean(uniform - growth(E_TOP) * heights)
offset_law = phase_space_count(E_TOP, 3.0, corr=0.0) - growth(E_TOP) * 3.0
assert abs(uniform_slope / growth(E_TOP) - 1) < 0.005
assert abs(uniform_offset - offset_law) < 1.0      # less than one band


# ---------- corrugated slab, full three-dimensional diagonalization ----------
def slab_bands(x, y, height, cutoff=160.0):
    n_max = int(wavenumber(cutoff) * height / (2 * pi)) + 1
    m1, m2, n = np.meshgrid(np.arange(-6, 7), np.arange(-6, 7),
                            np.arange(-n_max, n_max + 1), indexing="ij")
    m1, m2, n = m1.ravel(), m2.ravel(), n.ravel()
    p, q = m1 + x, m2 + y
    kinetic = KIN * (B**2 * (p * p + p * q + q * q)
                     + (2 * pi * n / height)**2)
    keep = kinetic < cutoff
    m1, m2, n, kinetic = m1[keep], m2[keep], n[keep], kinetic[keep]
    d1, d2 = m1[:, None] - m1, m2[:, None] - m2
    shell = d1 * d1 + d1 * d2 + d2 * d2
    lateral = DEPTH * (shell == 0) + CORR * (shell == 1)
    ham = -lateral * slab_fourier(2 * pi * (n[:, None] - n) / height) / height
    ham[np.diag_indices(len(n))] += kinetic
    return eigvalsh(ham, overwrite_a=True, check_finite=False)


# Group the 6 x 6 mesh into symmetry classes by distances to lattice points.
classes = {}
for i in range(6):
    for j in range(6):
        norms = sorted((i + 6 * a)**2 + (i + 6 * a) * (j + 6 * b)
                       + (j + 6 * b)**2
                       for a in range(-4, 5) for b in range(-4, 5))
        classes.setdefault(tuple(norms[:8]), []).append((i / 6, j / 6))
points = [members[0] for members in classes.values()]
weights = np.array([len(members) for members in classes.values()]) / 36

L_A, L_B = 2.0, 3.0
bands = {h: [slab_bands(x, y, h) for x, y in points] for h in (L_A, L_B)}


def counts_at(height, energy):
    return np.array([np.sum(e < energy) for e in bands[height]])


def mean_count(height, energy):
    return float(weights @ counts_at(height, energy))


slope_rows = []
for energy in (60.0, 80.0, 100.0):
    slope = (mean_count(L_B, energy) - mean_count(L_A, energy)) / (L_B - L_A)
    slope_rows.append((energy, slope, growth(energy)))
    # tolerances cover the staircase noise of the 36-point mesh
    assert abs(slope / growth(energy) - 1) < 0.05
    for h in (L_A, L_B):
        assert abs(mean_count(h, energy) / phase_space_count(energy, h) - 1) < 0.03

coarse = slab_bands(0.13, 0.21, L_A, 160.0)
fine = slab_bands(0.13, 0.21, L_A, 220.0)
window = np.where((fine > 90) & (fine < 100))[0]
basis_shift = np.mean(coarse[window] - fine[window])
assert 0 <= basis_shift < 0.3

# Energy reached in the taller cell when the number of bands is kept.
fixed_n = mean_count(L_A, E_TOP)
scan = np.arange(50, 100, 0.05)
scan_counts = np.array([mean_count(L_B, e) for e in scan])
reached = scan[np.searchsorted(scan_counts, fixed_n)]
target = phase_space_count(E_TOP, L_A)
reached_law = brentq(lambda e: phase_space_count(e, L_B) - target, 40, 100)
reached_free = E_TOP * (L_A / L_B)**(2 / 3)
assert abs(reached - reached_law) < 2.0            # staircase noise, eV


# ---------- does energy or band number control a second-order sum? ----------
RANGE = 0.025            # nm, width of a Gaussian perturbation


def continuum_fraction(height, energy_cut):
    """Share of sum |<f|W|0>|^2/(E_f-E_0), E_f > 0, captured below the cut."""
    g, levels, vectors = z_states(height)
    w = np.exp(-((g[:, None] - g[None, :]) * RANGE)**2 / 2)
    strength = (vectors.T @ (w @ vectors[:, 0]))**2
    steps = (np.arange(-48, 48) + 0.5) / 6
    p, q = np.meshgrid(steps, steps)
    k2 = (B**2 * (p * p + p * q + q * q)).ravel()
    final = KIN * k2[:, None] + levels[None, :]
    terms = np.exp(-k2 * RANGE**2)[:, None] * strength[None, :]
    terms = np.where(final > 0, terms / np.maximum(final - levels[0], 1e-9), 0)
    return terms[final < energy_cut].sum() / terms.sum()


L_S, L_T = 2.5, 5.0
levels_s, levels_t = z_states(L_S)[1], z_states(L_T)[1]
same_n = disc_count(levels_s, E_TOP)
cut_same_n = brentq(lambda e: disc_count(levels_t, e) - same_n, 10, E_TOP)
frac_short = continuum_fraction(L_S, E_TOP)
frac_same_e = continuum_fraction(L_T, E_TOP)
frac_same_n = continuum_fraction(L_T, cut_same_n)
loss = frac_short - frac_same_n
assert loss > 0.02
assert abs(frac_same_e - frac_short) < 0.25 * loss


# ---------- size of neglected or uncertain effects ----------
def image_extra(height):
    """Extra bands from a metallic image tail on both faces, from 0.1 nm out."""
    strength = sc.e / (16 * pi * sc.epsilon_0) * 1e9          # eV nm
    integral = quad(lambda s: ((E_TOP + strength / s) / KIN)**1.5 - k_top**3,
                    0.1, (height - THICK) / 2)[0]
    return 2 * AREA * integral / (6 * pi**2)


print(f"hbar^2/2m = {KIN:.5f} eV nm^2")
print(f"lattice constant = {LATTICE:.3f} nm, area A = {AREA:.5f} nm^2")
print(f"slab: thickness {THICK:.2f} nm, edge smoothing {EDGE:.2f} nm")
print(f"slab: mean depth {DEPTH:.1f} eV, lateral component {CORR:.1f} eV")
print(f"upper energy E = {E_TOP:.0f} eV above vacuum, k = {k_top:.2f} 1/nm")
print(f"growth law at E = {growth(E_TOP):.1f} bands per nm")
for energy in (50.0, 200.0, 400.0):
    print(f"growth law at {energy:.0f} eV = {growth(energy):.1f} bands per nm")
print(f"empty cell L = {L_FREE} nm: law {free_law:.1f} bands")
print(f"  direct count: mean {free_counts.mean():.1f}, min {free_counts.min()},"
      f" max {free_counts.max()}, Gamma {free_gamma} bands")
print(f"remainder bound A k/(6L) at 2 nm = {AREA*k_top/12:.2f} bands;"
      f" largest remainder/bound = {max(ratios):.3f}")
print(f"uniform slab, L = 2 to 6 nm: slope {uniform_slope:.1f} bands per nm")
print(f"  slab offset {uniform_offset:.1f}, phase space {offset_law:.1f} bands")
print(f"corrugated slab: {len(points)} distinct k-points of a 6 x 6 mesh")
for energy, slope, law in slope_rows:
    print(f"  E = {energy:.0f} eV: slope {slope:.1f}, law {law:.1f} bands per nm")
for h in (L_A, L_B):
    c = counts_at(h, E_TOP)
    print(f"  L = {h:.1f} nm, 100 eV: mean {mean_count(h, E_TOP):.1f},"
          f" phase space {phase_space_count(E_TOP, h):.1f},"
          f" min {c.min()}, max {c.max()} bands")
print(f"  basis error of levels at 90-100 eV = {basis_shift:.3f} eV")
print(f"bands kept, L 2 to 3 nm: energy reached {reached:.1f} eV,")
print(f"  phase space {reached_law:.1f} eV, L^(-2/3) alone {reached_free:.1f} eV")
print(f"second-order sum, perturbation width {RANGE:.3f} nm, captured share:")
print(f"  L = {L_S} nm to 100 eV: {frac_short:.4f}")
print(f"  L = {L_T} nm to 100 eV: {frac_same_e:.4f}")
print(f"  L = {L_T} nm, same band number ({same_n:.0f} bands,"
      f" {cut_same_n:.1f} eV): {frac_same_n:.4f}")
print(f"occupied bands = {ELECTRONS // 2}")
# The model well binds fewer bands than the real layer occupies, so the
# absolute empty-band counts are only rough; the growth law is unaffected.
print("estimate at 100 eV: vacuum share / all bands / empty bands (rough)")
for h in (2.0, 2.5, 3.0, 4.0):
    total = phase_space_count(E_TOP, h)
    print(f"  L = {h:.1f} nm: {growth(E_TOP)*(h-THICK):.0f} / {total:.0f}"
          f" / {total - ELECTRONS // 2:.0f} bands")
for depth in (10.0, 15.0, 20.0):
    extra = phase_space_count(E_TOP, 3.0, depth=depth) - 3.0 * growth(E_TOP)
    print(f"slab offset for inner potential {depth:.0f} eV = {extra:.1f} bands")
print(f"image tail adds {image_extra(2.0):.1f} bands at 2 nm,"
      f" {image_extra(4.0):.1f} bands at 4 nm")
print(f"reference 6 eV lower: growth {growth(E_TOP - 6):.1f} bands per nm,"
      f" change {100*(growth(E_TOP - 6)/growth(E_TOP) - 1):.1f} percent")
print("PASS")
```

It prints:

```
hbar^2/2m = 0.03810 eV nm^2
lattice constant = 0.316 nm, area A = 0.08648 nm^2
slab: thickness 0.60 nm, edge smoothing 0.05 nm
slab: mean depth 15.0 eV, lateral component 2.0 eV
upper energy E = 100 eV above vacuum, k = 51.23 1/nm
growth law at E = 196.4 bands per nm
growth law at 50 eV = 69.4 bands per nm
growth law at 200 eV = 555.4 bands per nm
growth law at 400 eV = 1570.9 bands per nm
empty cell L = 2.5 nm: law 490.9 bands
  direct count: mean 491.1, min 466, max 529, Gamma 527 bands
remainder bound A k/(6L) at 2 nm = 0.37 bands; largest remainder/bound = 0.999
uniform slab, L = 2 to 6 nm: slope 196.3 bands per nm
  slab offset 27.4, phase space 27.4 bands
corrugated slab: 7 distinct k-points of a 6 x 6 mesh
  E = 60 eV: slope 92.8, law 91.3 bands per nm
  E = 80 eV: slope 140.5, law 140.5 bands per nm
  E = 100 eV: slope 201.1, law 196.4 bands per nm
  L = 2.0 nm, 100 eV: mean 417.9, phase space 420.2, min 413, max 429 bands
  L = 3.0 nm, 100 eV: mean 619.0, phase space 616.6, min 610, max 643 bands
  basis error of levels at 90-100 eV = 0.037 eV
bands kept, L 2 to 3 nm: energy reached 76.4 eV,
  phase space 76.7 eV, L^(-2/3) alone 76.3 eV
second-order sum, perturbation width 0.025 nm, captured share:
  L = 2.5 nm to 100 eV: 0.8934
  L = 5.0 nm to 100 eV: 0.8932
  L = 5.0 nm, same band number (518 bands, 63.4 eV): 0.7778
occupied bands = 13
estimate at 100 eV: vacuum share / all bands / empty bands (rough)
  L = 2.0 nm: 275 / 420 / 407 bands
  L = 2.5 nm: 373 / 518 / 505 bands
  L = 3.0 nm: 471 / 617 / 604 bands
  L = 4.0 nm: 668 / 813 / 800 bands
slab offset for inner potential 10 eV = 18.2 bands
slab offset for inner potential 15 eV = 27.5 bands
slab offset for inner potential 20 eV = 37.0 bands
image tail adds 4.1 bands at 2 nm, 6.0 bands at 4 nm
reference 6 eV lower: growth 179.0 bands per nm, change -8.9 percent
PASS
```
